# Average interface-state density from low-temperature capacitance hysteresis

## Problem

A silicon MOS transistor with an n-type substrate is cooled to 77 K to measure its interface states by Jenq's method. The high-frequency gate capacitance is recorded in two slow sweeps.

- The forward sweep starts in accumulation, with the interface states filled with electrons, and runs through depletion into inversion.
- The return sweep starts in inversion, where holes have emptied the states, and runs back to accumulation.

The grounded p+ source and drain supply the inversion holes and take them back. In depletion the two curves are parallel, and the forward curve lies 0.20 V towards positive gate voltage. The oxide capacitance is 0.345 µF/cm². The states that keep their charge until readout occupy an energy window of 0.80 eV.

(a) Find the average density of interface states in the window.

(b) Show where a window of about 0.8 eV comes from. Take a gap of 1.17 eV, capture cross sections of $10^{-15}$ cm² for electrons and holes, and emission times of 40.7 s for electrons and 48.9 s for holes.

(c) At which surface Fermi levels may the offset be read, and what happens if inversion holes are left behind?

## Hints

1. Write the gate voltage as the semiconductor drop plus the oxide drop. Which terms are the same in both sweeps at equal capacitance?
2. A state emits at a rate that falls exponentially with its distance from the band edge. Detailed balance fixes the prefactor.
3. Write the occupation of a state at readout for each sweep, subtract, and integrate over the gap.
4. For (c), ask when capture becomes as fast as the sweep.

## Solution

### (a) From offset to density

Let $B>0$ be the upward band bending in depletion, an energy, so that the surface potential is $-B/q$. Let $Q_s$ be the semiconductor charge and $Q_{it}$ the interface-state charge, both per area. The gate carries $-(Q_s+Q_{it})$, so the oxide drop is this charge divided by $C_{ox}$. With fixed offsets absorbed in the zero of $V$,

$$V=-\frac{B}{q}-\frac{Q_s+Q_{it}}{C_{ox}} .$$

If $N$ electrons per area sit in the states, $Q_{it}=-qN$ plus a constant. The constant depends on how many states are donor-like, but each added electron contributes $-q$ for either type. Therefore

$$V=-\frac{B}{q}-\frac{Q_s}{C_{ox}}+\frac{qN}{C_{ox}}+\text{const}.$$

In depletion the high-frequency capacitance obeys $1/C=1/C_{ox}+w/\varepsilon_s$, where $w$ is the depletion width and $\varepsilon_s$ the permittivity of silicon. The states are assumed too slow to follow the test signal. Equal $C$ then means equal $w$. For uniform donor density $N_D$ and no free holes, $Q_s=qN_Dw$ and $B=q^2N_Dw^2/(2\varepsilon_s)$ are also equal. Subtracting the two gate voltages at equal capacitance leaves

$$\Delta V=V_f-V_r=\frac{q(N_f-N_r)}{C_{ox}} .$$

The sign agrees with the observation: the forward sweep has more trapped electrons and needs a more positive gate.

The excess electrons occupy the window of width $W$, so $N_f-N_r=\langle D_{it}\rangle W$ and

$$\langle D_{it}\rangle=\frac{C_{ox}\,\Delta V}{q\,W}.$$

The numbers give

$$C_{ox}\Delta V=0.345\times0.20=0.0690\ \mu\text{C/cm}^2 .$$

Division by the elementary charge gives $4.31\times10^{11}$ states per cm², and division by 0.80 eV gives

$$\langle D_{it}\rangle=5.4\times10^{11}\ \text{cm}^{-2}\,\text{eV}^{-1},$$

or $3.4\times10^{34}$ m⁻² J⁻¹. This is an average over the window. It does not give the density at midgap or near the band edges.

### (b) The origin of the window

Consider a state at depth $x$ below the conduction band. When empty, it captures electrons at the rate $\sigma v n_s$, where $\sigma$ is the cross section, $v$ the thermal velocity and $n_s$ the electron density at the surface. Let $e_n$ be its emission rate when filled. In equilibrium, capture balances emission:

$$e_n f=\sigma v n_s(1-f).$$

For a non-degenerate surface, with $E_c$ the conduction-band edge, $E_F$ the Fermi level and $N_c$ the band density of states,

$$n_s=N_ce^{-(E_c-E_F)/kT},\qquad \frac{1-f}{f}=e^{(E_c-x-E_F)/kT}.$$

The Fermi level cancels in the product:

$$e_n=\nu_n e^{-x/kT},\qquad \nu_n=\sigma vN_c .$$

The same argument for holes gives $e_p=\nu_p e^{-y/kT}$ at height $y$ above the valence band.

In the forward sweep a state starts full and may lose its electron for a time $t_n$. In the return sweep it starts empty and may become filled by emitting a hole for a time $t_p$. At readout

$$f_f=e^{-e_nt_n},\qquad f_r=1-e^{-e_pt_p}.$$

The difference can be arranged as

$$f_f-f_r=1-\left(1-e^{-e_nt_n}\right)-\left(1-e^{-e_pt_p}\right).$$

Integrated over the gap $E_g$, the first term gives $E_g$. The brackets give the energy depths $d_n$ and $d_p$ lost at the two edges. Emission from far beyond these depths is negligible, so each integral may run to infinity:

$$d_n=\int_0^\infty\left[1-\exp\!\left(-\nu_nt_n e^{-x/kT}\right)\right]dx .$$

Set $u=\nu_nt_ne^{-x/kT}$, so that $dx=-kT\,du/u$, and write $a=\nu_nt_n$:

$$d_n=kT\int_0^a\frac{1-e^{-u}}{u}\,du .$$

Integration by parts gives

$$\frac{d_n}{kT}=(1-e^{-a})\ln a-\int_0^a e^{-u}\ln u\,du .$$

The boundary term at $u=0$ vanishes because $1-e^{-u}\approx u$ there. For $a\gg1$ the remaining integral tends to $-\gamma$, where $\gamma=0.577$ is Euler's constant. Thus $d_n=kT[\ln(\nu_nt_n)+\gamma]$, with the corresponding result for holes, and

$$W=E_g-kT\left[\ln(\nu_nt_n)+\ln(\nu_pt_p)+2\gamma\right].$$

At 77 K, $kT=6.635$ meV. With $v=\sqrt{3kT/m}$ and rough density-of-states masses of 1.08 (electrons) and 0.80 (holes) electron masses, $\nu_n=2.085\times10^{10}$ s⁻¹ and $\nu_p=1.545\times10^{10}$ s⁻¹. Hence

$$d_n=6.635\,[\ln(2.085\times10^{10}\times40.7)+0.577]=186\ \text{meV},$$

$$d_p=6.635\,[\ln(1.545\times10^{10}\times48.9)+0.577]=185\ \text{meV},$$

$$W=1.17-0.186-0.185=0.80\ \text{eV}.$$

The times enter through logarithms. Doubling one of them narrows the window by $kT\ln2$, less than 5 meV, so the start of emission need not be known sharply.

A numerical solution of the capture and emission equations together with charge balance tests this formula without using it. It takes a uniform density of $5.383\times10^{11}$ cm⁻² eV⁻¹, a doping of $10^{16}$ cm⁻³ and a sweep rate of 10 mV/s between 1.5 and −2.5 V. The donors are taken as fully ionised; at 77 K only about 36% are ionised in the neutral bulk, but including this freeze-out changes the offsets by less than 0.1 mV. Read at equal capacitance, with 0.50 eV of band bending, the offset is 0.1994 V. This corresponds to a window of 0.797 eV, against 0.799 eV from the formula. The stated emission times were taken from this sweep, counted from the moment the surface Fermi level was 0.19 eV from the relevant band edge.

### (c) Where the offset may be read

On the return sweep, empty states begin to capture electrons when $\sigma v n_st\approx1$, with $t$ the time available. Inserting $n_s$ gives

$$E_c-E_F\approx kT\ln(\nu_nt).$$

Since $t$ enters only through a logarithm, this lies within a few $kT$ of the edge of the window found above. On the forward sweep, hole capture begins in the same way at the other edge. The surface Fermi level at readout must therefore lie inside the window, a few $kT$ away from its ends.

The numerical sweeps show both sides of this condition. At band bendings of 0.35, 0.50 and 0.65 eV the offsets are 0.1997, 0.1994 and 0.1995 V. At 0.05 eV, near flat band, the states have refilled and the offset has closed to less than 0.01 mV.

Free holes need separate care. If $P$ holes per area remain at the surface on the return sweep, they add $qP$ to the semiconductor charge and lower $V_r$ by $qP/C_{ox}$. Cut off from the source and drain, their number does not follow the high-frequency signal. If the potential drop across the thin hole layer is neglected (about 0.1 V in the example, where quantum confinement keeps the holes on average some 3 nm from the oxide), equal capacitance still selects equal $B$, and now

$$\Delta V\approx\frac{q(N_f-N_r+P)}{C_{ox}} .$$

In the example the classical Boltzmann model gives $P=2.5\times10^{12}$ cm⁻² at the turning voltage. The hole layer is degenerate and quantised there, and a treatment with subbands and Fermi statistics lowers this to about $2.3\times10^{12}$ cm⁻². If all these holes stayed, they would add about 1.1 to 1.2 V, five to six times the offset sought. In the model the source and drain remove them without delay. In an isolated capacitor, where light creates the inversion layer, they would have to cross the band-bending barrier into the substrate, or recombine with electrons that climb the same barrier to the surface. Both are very slow at 77 K: thermal emission of holes over a fixed barrier of 0.50 eV, measured from the hole Fermi level, removes less than $10^{-5}$ hole per cm² for the duration of both sweeps. The simple formula then cannot be applied in mid-depletion unless the free holes have been removed in some other way.

### The numbers beside a real device

The oxide capacitance corresponds to 10 nm of SiO₂, and 77 K is the temperature of liquid nitrogen. The density is high for a well-annealed thermal oxide on silicon, where values of roughly $10^{10}$ cm⁻² eV⁻¹ near midgap are attainable; it suits an unannealed or degraded interface better. An average of $10^{10}$ would give an offset of only about 4 mV by the same formula.

The formula for $d_p$ and the simulation assume that an emitted hole reaches the source or drain at once, which requires a short channel. In a long channel the holes are recaptured on the way, and diffusion along the channel limits the emptied depth. A rough estimate for hole mobilities of 300 to 1000 cm²/(V s) gives about 170 to 180 meV for a 10 µm channel and 140 to 150 meV for a 100 µm channel, instead of 185 meV. The window is then wider by about 0.01 and 0.04 eV.

Real cross sections are uncertain and may vary with energy. Taking both as $10^{-17}$ cm² widens the window to 0.86 eV; taking both as $10^{-13}$ cm² narrows it to 0.74 eV. At fixed measured offset, the inferred density changes by about −7% and +8% relative to the result for 0.80 eV. A reading error of 10 mV contributes 5%. Slow traps inside the oxide can matter more: if $10^{11}$ of them per cm² change by one elementary charge between the sweeps, the offset shifts by 46 mV, or 23% of its value. The capacitance curves alone do not separate such charge from that of interface states.

## Variation 1: a U-shaped density

Let $D_{it}(E)=D_0\,[1+9z^4]$, where $z$ is the distance from midgap divided by $E_g/2$ and $D_0=4.0\times10^{11}$ cm⁻² eV⁻¹. What does the method return?

The window is nearly centred and reaches to $|z|=a=W/E_g=0.7986/1.17=0.683$. The average of $z^4$ over $-a<z<a$ is $a^4/5$, so

$$\langle D_{it}\rangle=D_0\left(1+\tfrac95a^4\right)=1.39\,D_0=5.6\times10^{11}\ \text{cm}^{-2}\,\text{eV}^{-1}.$$

The simulated sweeps return $5.5\times10^{11}$, within 1% of the window average. The midgap value is $4.0\times10^{11}$, and the average over the whole gap, with $a=1$, is $2.8D_0=1.12\times10^{12}$. The method misses most of the rise towards the band edges.

## Variation 2: the same sweeps at 300 K

Keep the cross sections and emission times, and take a gap of 1.12 eV. Does the hysteresis survive?

The formula now gives $W=-0.47$ eV. A negative width is not a number of states; it says that the two emptied depths together exceed the gap. Every state can then exchange charge with at least one band during the sweep. Since source, drain and substrate are grounded together, both bands share one Fermi level, and the states fill up to that level in either sweep direction. The occupations at equal band bending agree almost exactly and the offset practically vanishes. The simulated offset, read at 0.4 eV of band bending, is printed as zero because the time steps of 0.5 s are too long to resolve the small lag of the states. In a continuous sweep this lag leaves an offset of only a few microvolts. In this model, cooling is what creates the window: it reduces $kT$, and with it the depth from which a state can emit in the time available.

The numerical output below lists the remaining values. Its tunnelling figure comes from the formula for a triangular barrier. Here the oxide drop is smaller than the barrier height, so the barrier is trapezoidal and the figure is far too low, not an upper estimate; tunnelling through 10 nm of oxide is still negligible at this field.

## Computed values

```
given offset: 0.20 V
given oxide capacitance: 0.345 uF/cm2
given energy window: 0.80 eV
equivalent SiO2 thickness: 10.01 nm
charge difference: 0.0690 uC/cm2
states per area in window: 4.307e+11 cm^-2
average density: 5.383e+11 cm^-2 eV^-1
average density, SI: 3.360e+34 m^-2 J^-1
cold temperature: 77 K, kT: 6.635 meV
model gap when cold: 1.17 eV
doping: 1.0e+16 cm^-3; cross sections: 1.0e-15 cm2
masses for electrons, holes: 1.08, 0.80 m_e
sweep rate: 10 mV/s
sweep end voltages: 1.5, -2.5 V
electron attempt rate: 2.085e+10 s^-1
hole attempt rate: 1.545e+10 s^-1
emission times, electrons and holes: 40.7, 48.9 s
emptied depths, Ec and Ev sides: 0.1861, 0.1853 eV
window from formula: 0.7986 eV
window from simulated offset: 0.7974 eV
readout band bending: 0.50 eV
readout capacitance: 0.0367 uF/cm2
forward, return readout voltage: -0.3715, -0.5708 V
simulated offset: 0.1994 V
density recovered from simulation: 5.375e+11 cm^-2 eV^-1
offset at 0.35, 0.65 eV bending: 0.1997, 0.1995 V
offset at 0.05 eV bending: 0.00000 V
U-shape midgap density: 4.000e+11 cm^-2 eV^-1
U-shape recovered density: 5.549e+11 cm^-2 eV^-1
U-shape window mean: 5.563e+11 cm^-2 eV^-1
U-shape full-gap mean: 1.120e+12 cm^-2 eV^-1
300 K model gap: 1.12 eV; formal window: -0.468 eV
300 K simulated offset: 0.0000 mV
window for cross section 1e-17 cm2: 0.860 eV
window for cross section 1e-13 cm2: 0.737 eV
density error from 10 mV: 5.0 percent
offset from 1e11 cm^-2 extra charges: 46.4 mV
ionized donor fraction in neutral bulk: 0.364
bulk Fermi shift from freeze-out: 6.71 meV
largest oxide field: 1.44 MV/cm
tunnelled electrons, upper estimate: 1.6e-45 cm^-2
free holes at turning voltage: 2.510e+12 cm^-2
offset if all these holes stayed: 1.166 V
holes escaping over 0.5 eV in both sweeps: 5.8e-06 cm^-2
```
